# Soft-mode energy of the paraelectric transverse-field Ising model, part 2

Two-state dipoles with moment $\mu\sigma_{zi}$ tunnel with amplitude $\Omega$ and are coupled in a crystal:

$$H=-\Omega\sum_i\sigma_{xi}-\frac12\sum_{i,j}J_{ij}\,\sigma_{zi}\sigma_{zj},\qquad J_{ij}=J_{ji},\quad J_{ii}=0 .$$

$J_q$ is the lattice Fourier sum of $J_{ij}$, and $J\equiv J_{q=0}$. The Pauli operators obey $[\sigma_x,\sigma_y]=2i\sigma_z$ and its cyclic permutations. With $\hbar\,dA/dt=i[H,A]$ and the operator $F_i=\sum_jJ_{ij}\sigma_{zj}$, the exact equations include

$$\hbar\dot\sigma_{yi}=2\Omega\sigma_{zi}-2F_i\sigma_{xi},\qquad \hbar\dot\sigma_{zi}=-2\Omega\sigma_{yi}.$$

Mean-field theory neglects the fluctuations of $F_i$. With $s_z$ the average of $\sigma_z$ and $m=\tanh(\Omega/kT)$, it gives above $T_c$

$$\epsilon_q^2=4\Omega(\Omega-J_qm),\qquad \chi(0)=\frac{4\Omega m}{\epsilon^2},\qquad \tanh\frac{\Omega}{kT_c}=\frac{\Omega}{J},$$

where $\epsilon$ is the mode energy and $\chi(0)$ the static susceptibility at $q=0$. One uncoupled dipole has the response

$$\chi_0(\omega)=\frac{4\Omega m}{4\Omega^2-(\hbar\omega)^2}.$$

The ordered state has $\tanh(R/kT)/R=1/J$, with $R=\sqrt{\Omega^2+F^2}$ and $F=Js_z$.

The example has $\Omega=10$ meV, $J=13.5$ meV and $T_c=121.9$ K; at 150 K, $m=0.6490$, $\epsilon=7.04$ meV and $\chi(0)=0.524$ meV⁻¹.

To test the theory, take $N$ dipoles with $J_{ij}=J/N$ for all pairs, and let

$$A=\frac{1}{\sqrt N}\sum_i\sigma_{zi},\qquad S=\langle A^2\rangle .$$

The exact eigenstates $a$, $b$ of $H$ have energies $E_a$ and Boltzmann probabilities $p_a$. The moments of the spectrum are

$$M_n=\sum_{ab}(p_a-p_b)(E_b-E_a)^n|A_{ab}|^2 ,$$

and $M_{-1}$ is the static susceptibility. With the terms of $M_{-1}$ as weights, the variance of $(E_b-E_a)^2$ is

$$\frac{M_3}{M_{-1}}-\left(\frac{M_1}{M_{-1}}\right)^2=\frac{M_1}{M_{-1}}\left(\frac{M_3}{M_1}-\frac{M_1}{M_{-1}}\right).$$

The ratios $M_1/M_{-1}$ and $M_3/M_1$, two averages of the squared excitation energy, are thus equal if and only if all the weight sits at one energy.

The first moment is a double commutator. Since $[H,A]_{ab}=(E_a-E_b)A_{ab}$,

$$\langle[A,[H,A]]\rangle=2\sum_{ab}p_a(E_b-E_a)|A_{ab}|^2=M_1 ,$$

where the last step splits the sum into two equal halves and exchanges $a$ and $b$ in one of them. The equation of motion for $\sigma_z$ gives $[H,A]=2i\Omega Y$ with $Y=N^{-1/2}\sum_i\sigma_{yi}$. With $[\sigma_z,\sigma_y]=-2i\sigma_x$,

$$M_1=2i\Omega(-2i)\langle\sigma_x\rangle=4\Omega\langle\sigma_x\rangle .$$

For the third moment use $(E_b-E_a)^2|A_{ab}|^2=4\Omega^2|Y_{ab}|^2$. This turns $M_3$ into $4\Omega^2$ times the first moment of $Y$:

$$M_3=4\Omega^2\langle[Y,[H,Y]]\rangle,\qquad [H,Y]=\frac{-i}{\sqrt N}\sum_i(2\Omega\sigma_{zi}-2F_i\sigma_{xi}).$$

The tunnelling term contributes $-2i\Omega(2i)\langle\sigma_x\rangle=4\Omega\langle\sigma_x\rangle$ to the double commutator. In the coupling term, $\sum_k\sigma_{yk}$ fails to commute both with $\sigma_{xi}$ and with $F_i$:

$$\Big[\sum_k\sigma_{yk},F_i\sigma_{xi}\Big]=-2iF_i\sigma_{zi}+2i\sum_jJ_{ij}\sigma_{xj}\sigma_{xi}.$$

Multiplied by $2i/N$ and summed over $i$, this gives the last two terms of

$$M_3=16\Omega^2\Big[\Omega\langle\sigma_x\rangle+\frac1N\sum_{ij}J_{ij}\langle\sigma_{zi}\sigma_{zj}\rangle-\frac1N\sum_{ij}J_{ij}\langle\sigma_{xi}\sigma_{xj}\rangle\Big].$$

So far nothing has been approximated. For $J_{ij}=J/N$ the middle term is $J(S-1)/N$, since the $N$ terms $i=j$ are missing from $NS$, and it vanishes for large $N$. If different dipoles become independent in that limit, $\langle\sigma_x\rangle\to m$ and the last sum tends to $Jm^2$. Then

$$\frac{M_3}{M_1}\to\frac{16\Omega^2m(\Omega-Jm)}{4\Omega m}=4\Omega(\Omega-Jm)=\epsilon^2 .$$

With the mean-field static susceptibility, $M_1/M_{-1}=4\Omega m/\chi(0)$ equals $\epsilon^2$ too, so the spectrum becomes a single line at the mean-field energy. The argument takes from mean-field theory the independence of the dipoles and the static susceptibility. Both were put to the test by exact diagonalization, which is feasible because equal couplings conserve the total spin.

At 200 K the formula gives $\epsilon^2=117.67$ meV². The exact $M_1/M_{-1}$ is 127.29, 122.75 and 120.29 meV² for $N=80$, 160 and 320, and $M_3/M_1$ is 147.67, 133.43 and 125.77 meV². If the error falls as $1/N$, twice the last value minus the one before removes it. This gives 117.83 and 118.11 meV², which exceed the formula by 0.1% and 0.4%. Most of the excess of 8.1 meV² in $M_3/M_1$ at $N=320$ comes from the middle term above: with $S=3.092$ and $m=0.5228$ it amounts to $4\Omega J(S-1)/(Nm)=6.8$ meV². The standard deviation of the squared energy, from the variance formula, falls from 51 meV² at $N=80$ to 26 meV² at $N=320$. It halves when $N$ is quadrupled, as expected for a width proportional to $1/\sqrt N$.

The case without a transition was tested at zero temperature. For $\Omega=20$ meV and the same $J$, the formula gives a gap of 22.80 meV, and the exact gap for $N=320$ is 22.94 meV, 0.6% higher.

Short-range coupling is less favourable. Its effect can be estimated from a condition that mean-field theory breaks. For the wave $q$, let $S_q$ be the mean square of $N^{-1/2}\sum_i\sigma_{zi}e^{-i\mathbf q\cdot\mathbf R_i}$. Boltzmann probabilities obey $p_a+p_b=(p_a-p_b)\coth[(E_b-E_a)/2kT]$. If all transitions have the energy $\pm\epsilon_q$, then

$$S_q=\frac12\sum_{ab}(p_a+p_b)|A_{ab}|^2=\frac{M_1}{2\epsilon_q}\coth\frac{\epsilon_q}{2kT}=\frac{2\Omega m}{\epsilon_q}\coth\frac{\epsilon_q}{2kT},$$

where $A$ now stands for the wave and $M_1=4\Omega m$ as before. For $q=0$ at 200 K this is 3.16, and the exact values for the equally coupled dipoles extrapolate to the same figure. The average of $S_q$ over all $q$ must equal $\langle\sigma_z^2\rangle=1$. For $J_q=0$ the formula does give 1, since then $\epsilon_q=2\Omega$ and $m\coth(\Omega/kT)=1$. The average of $J_q$ over $q$ is $J_{ii}=0$, but $S_q$ is a convex function of $J_q$: up to positive constants it is $\coth(\sqrt y)/\sqrt y=\sum_n1/(y+\pi^2n^2)$, summed over all integers $n$, with $y$ linear in $J_q$. The average therefore exceeds 1 whenever $J_q$ varies.

A simple repair subtracts a constant $\lambda$ from every $J_q$ and chooses it to restore the average. It removes, roughly, the part of the local field that a dipole induces in its own neighbours and that cannot help to turn it. Keeping $m=\tanh(\Omega/kT)$ makes this an estimate, not a consistent theory. On a ring of eight dipoles, each coupled by $J/2$ to its two neighbours, exact diagonalization at 150 K gives $\sqrt{M_1/M_{-1}}=12.0$ meV. Measured against this average, the estimate gives 13.5 meV, 12% too high, and mean field 7.04 meV, 41% too low. The ring has no single line, however: $\sqrt{M_3/M_1}$ is 20.1 meV, and $\langle\sigma_x\rangle$ is 0.58 instead of $m=0.649$, so the comparison concerns one average of a broad spectrum. For a simple cubic lattice with nearest-neighbour coupling and the same $\Omega$, $J$ and temperature, the estimate gives $\lambda=2.11$ meV and

$$\epsilon=\sqrt{4(10)\,[10-(13.5-2.11)(0.6490)]}=10.2\ \text{meV},$$

45% above the mean-field value. The sign of this shift depends on what is held fixed. If $J$ is instead chosen so that the estimate itself gives $T_c=121.9$ K, it rises to about 20 meV, and the mode energy at 150 K becomes about 3.7 meV, below the mean-field value.

Damping is absent from the model at this level, because the linearized mean-field equations keep the waves independent, so that none can pass its energy to the others. Add a friction term, so that $s_z$ obeys $\hbar^2\ddot s_z+\hbar\Gamma\dot s_z+\epsilon^2s_z=0$, where $\Gamma$ now denotes an energy width. A decay $e^{-\gamma t/\hbar}$ requires $\gamma^2-\Gamma\gamma+\epsilon^2=0$. For $\epsilon<\Gamma/2$ both roots are real, nothing oscillates, and the slow root is

$$\gamma=\frac{\Gamma}{2}-\sqrt{\frac{\Gamma^2}{4}-\epsilon^2}\simeq\frac{\epsilon^2}{\Gamma}\quad(\epsilon\ll\Gamma).$$

An assumed width of 30 meV, kept constant with temperature, makes the paraelectric mode overdamped from 345 K down to $T_c$. At 150 K, $\gamma=15-\sqrt{225-49.5}=1.75$ meV, a relaxation time $\hbar/\gamma$ of 0.375 ps. The softening then appears as a relaxation whose time grows in proportion to $1/(T-T_c)$ near the transition. The static susceptibility does not change, since friction exerts no force at rest.

The lattice can carry part of the coupling. Let a uniform phonon with coordinate $Q$ and energy $w$ add, per dipole and in units with $\hbar=1$, the energy $\tfrac12\dot Q^2+\tfrac12w^2Q^2-gQ\sigma_z$. At rest $Q=gs_z/w^2$, so the phonon contributes the field $gQ=J_{ph}s_z$ with $J_{ph}=g^2/w^2$, and the direct coupling is $J_d=J-J_{ph}$. At the energy $\sqrt x$ the equations of motion are

$$\big[4\Omega(\Omega-J_dm)-x\big]s_z=4\Omega m\,gQ,\qquad (w^2-x)\,Q=g\,s_z .$$

Eliminating $Q$ gives

$$\big[4\Omega(\Omega-J_dm)-x\big](w^2-x)=4\Omega m\,J_{ph}w^2 .$$

Setting $x=0$ recovers $\Omega=(J_d+J_{ph})m=Jm$, so $T_c$ is unchanged. For $w=25$ meV and half of $J$ in the phonon, the two modes at 150 K lie at 6.18 and 28.49 meV. The soft mode is 12% lower than without the phonon, because it has to move the lattice as well.

With the values assumed below, the direction of the wave changes the mode energy at 150 K more than the short-range and phonon effects do. If the polarization $P=n\mu s_z$, with $n$ dipoles per volume, varies along its own direction, it creates a field $-P/(\varepsilon_0\kappa_b)$, where $\varepsilon_0$ is the vacuum permittivity and $\kappa_b$ the dielectric constant of everything except the tunnelling dipoles. Multiplied by $\mu$, this field reduces the coupling to

$$J_L=J-\frac{n\mu^2}{\varepsilon_0\kappa_b}.$$

Take $\mu=5\times10^{-30}$ C m, $n=10$ nm⁻³ and $\kappa_b=10$. Then $n\mu^2/\varepsilon_0=176.2$ meV and $J_L=13.5-17.6=-4.1$ meV. If $\kappa_b$ has the same value at the mode energy as at rest, the longitudinal mode at 150 K has the energy 22.5 meV, above even the bare splitting, and with $J_L<0$ it cannot soften. A lattice vibration of similar energy would make $\kappa_b$ depend on frequency and shift this value. The coupling $J$ in the soft-mode law is thus the limit of long transverse waves, which create no such field. The same numbers give the static dielectric constant along the polar axis, $\kappa_b+(n\mu^2/\varepsilon_0)\chi(0)=10+176.2(0.524)=102$.

Levels above the tunnelling pair are left out altogether. For an assumed distance of 100 meV their Boltzmann factor is $4\times10^{-4}$ at 150 K and 0.02 at 300 K, so their thermal population matters little. This figure does not cover the mixing of these levels into the pair, which even a weak field causes. The mixing adds to the response $\chi_0$ of each dipole, and near the transition, where the stiffness $1/\chi_0-J$ is a small difference, even a small addition matters.

The parameters were chosen with potassium dihydrogen phosphate, KH₂PO₄, in mind, where protons move between two positions in hydrogen bonds. Its transition lies near 120 K, and $\Omega$ and $J$ are rough effective values selected to reproduce that, so the agreement in $T_c$ is no prediction. The real transition at ambient pressure is weakly first order, whereas that of the model is continuous. The dipole and density give $n\mu=5$ µC/cm² for fully aligned dipoles, roughly the polarization of the crystal at low temperature. The model does not reach this value: as $T\to0$ the ordered state has $R=J$, so $s_z=\sqrt{1-\Omega^2/J^2}=0.67$ and the polarization levels off at 3.4 µC/cm². The density is that of the formula units, each of which holds two protons. The dipole is not that of a proton moving in its bond: the hydrogen bonds lie nearly perpendicular to the polar axis, and the polarization comes mainly from displacements of the other ions, which accompany the ordering of the protons. In this use of the model $\sigma_z$ stands for the proton order of a whole formula unit. The real crystal breaks the mean-field assumption most plainly: the protons around each phosphate group are strongly correlated, and the cubic-lattice estimate suggests that such short-range effects can shift the mode energy at 150 K by some tens of per cent at fixed parameters, and relatively more near the mean-field $T_c$, since they also lower the transition temperature. Its soft mode is also overdamped, so that 7 meV should be read as a measure of stiffness and not as the position of a sharp line. Replacing hydrogen by deuterium raises the transition to roughly 220 K. In the model a smaller $\Omega$ does raise $T_c$, but at fixed $J$ no further than $J/k$, which is 157 K here. With the value of $J$ chosen here, then, weaker tunnelling alone cannot account for the shift. This does not settle its cause, because one transition temperature does not fix both parameters. With $J=22$ meV, for example, the condition for $T_c$ gives 122 K for $\Omega=21.24$ meV and 220 K for $\Omega=13.37$ meV, at unchanged coupling. Deciding between weaker tunnelling and a changed coupling needs further data.

The corrections above were each sized alone, with the other parameters fixed, and they need not add. The main values used here are listed in the numerical output below.

## Computed values

```
Omega = 10.0 meV, J = 13.5 meV
Transition temperature Tc = 121.9 K
Slope of eps^2 at Tc = 1.904 meV^2/K
T = 125 K: tanh = 0.7298, eps^2 = 5.89 meV^2, eps = 2.43 meV
T = 150 K: tanh = 0.6490, eps^2 = 49.52 meV^2, eps = 7.04 meV
T = 200 K: tanh = 0.5228, eps^2 = 117.67 meV^2, eps = 10.85 meV
T = 300 K: tanh = 0.3686, eps^2 = 200.95 meV^2, eps = 14.18 meV
Bare splitting 2 Omega = 20.0 meV
At 150 K: kT = 12.926 meV, Omega/kT = 0.7736
At 150 K: J tanh = 8.762 meV
At 150 K: eps = 56.8 cm^-1 = 1.70 THz
Energy from mean-field motion in time = 7.0370 meV (formula 7.0370 meV)
Static chi: formula 0.5243, self-consistent 0.5243 1/meV
<sigma_z> at 0.98 Tc = 0.173, at 1.02 Tc = 9.6e-15
Exact many dipoles at 200 K (meV^2, meV^2, no unit):
  N = 80: M1/M-1 = 127.29, M3/M1 = 147.67, S = 2.9145
  N = 160: M1/M-1 = 122.75, M3/M1 = 133.43, S = 3.0272
  N = 320: M1/M-1 = 120.29, M3/M1 = 125.77, S = 3.0918
  extrapolated: 117.83, 118.11, 3.1563
  formula: 117.67, 117.67, 3.1635
T = 0, Omega = 20 meV: gap formula 22.80 meV, exact N = 320 22.94 meV
Neglected effects at 150 K:
  ring of 8: exact 12.02, estimate 13.45, mean field 7.04 meV
  cubic lattice: lambda = 2.11 meV, eps = 10.21 meV
  damping: assumed width 30 meV, slow rate 1.75 meV, time 0.375 ps
  damping: overdamped below 345 K
  phonon 25 meV carrying 6.75 meV of J: modes 6.18 and 28.49 meV
  dipole 5.0e-30 C m, density 10 nm^-3, background constant 10
  saturated polarization = 5.0 uC/cm2
  n mu^2/eps0 = 176.2 meV, J_L = -4.12 meV
  longitudinal mode = 22.52 meV
  static dielectric constant = 102
  level 100 meV above: Boltzmann factor 4.4e-04 (at 300 K 2.1e-02)
```
